\section*{Acoustic resonances and leakage of a film on a substrate}

A film of thickness $d$ fills $0<z<d$. Its surface $z=0$ is free of traction, and at $z=d$ it is perfectly bonded to a substrate that fills $z>d$. Both solids are linear, uniform and lossless. The motion is a displacement $u(z,t)$ along $z$, the same at every point of a plane parallel to the surface. With longitudinal modulus $M$ and density $\rho$, the stress, sound velocity and acoustic impedance are
\begin{equation}
\sigma=M\,\frac{\partial u}{\partial z},\qquad v=\sqrt{\frac{M}{\rho}},\qquad Z=\rho v=\sqrt{\rho M}. \label{eq:defs}
\end{equation}
Subscripts $f$ and $s$ denote film and substrate; $v$ without a subscript is the film velocity. The impedances differ, $Z_f\neq Z_s$. Complex amplitudes carry the factor $e^{-i\omega t}$, and the real part is the physical displacement.

\subsection*{Problem 1: One reflection}

A wave in the film travels toward the substrate. Find the ratio $r$ of reflected to incident displacement at $z=d$, the corresponding ratio at the free surface, and the share of energy that enters the substrate.

\textbf{Solution.} A wave toward $+z$ varies as $e^{i\omega(z/v-t)}$. Since $M/v=Z$, its stress is $\sigma=i\omega Zu$. A wave toward $-z$ has $\sigma=-i\omega Zu$. Let the incident displacement at the interface be 1, the reflected one $r$ and the transmitted one $t_s$. Continuity of displacement and stress requires
\begin{equation}
1+r=t_s,\qquad Z_f(1-r)=Z_s t_s .
\end{equation}
Eliminating $t_s$ gives
\begin{equation}
r=\frac{Z_f-Z_s}{Z_f+Z_s},\qquad t_s=\frac{2Z_f}{Z_f+Z_s}. \label{eq:r}
\end{equation}
A substrate of higher impedance therefore reverses the displacement. At the free surface the stresses of the two waves cancel, so their displacements are equal and the reflection ratio is $+1$.

For real $\omega$, the mean energy flux of a wave of amplitude $A$ is $\frac12 Z\omega^2|A|^2$. The transmitted share is
\begin{equation}
\frac{Z_s}{Z_f}\,t_s^2=\frac{4Z_fZ_s}{(Z_f+Z_s)^2}=1-r^2. \label{eq:loss}
\end{equation}

\subsection*{Problem 2: The condition for free ringing}

After excitation no wave arrives from the depth of the substrate. Which complex frequencies can the film sustain?

\textbf{Solution.} The free surface requires equal amplitudes of the two film waves:
\begin{equation}
u=A\left(e^{i\omega z/v}+e^{-i\omega z/v}\right)e^{-i\omega t}.
\end{equation}
At $z=d$ the second wave is $r$ times the first, so $e^{-i\omega d/v}=r\,e^{i\omega d/v}$, or
\begin{equation}
r\,e^{2i\omega d/v}=1. \label{eq:cond}
\end{equation}
With the round-trip time $T=2d/v$ this reads $e^{-i\omega T}=r$: during each round trip the displacement is multiplied by $r$. The derivation of $r$ used the two boundary conditions and did not require a real $\omega$, so equation (\ref{eq:r}) applies here too. Because $|r|<1$, a real $\omega$ cannot satisfy equation (\ref{eq:cond}): the ringing must decay.

\subsection*{Problem 3: Frequencies and decay rate}

Write $\omega=2\pi f-i\Gamma$, so that the displacement amplitude decays as $e^{-\Gamma t}$. Find $f>0$ and $\Gamma$.

\textbf{Solution.} Equation (\ref{eq:cond}) becomes
\begin{equation}
r\,e^{2\Gamma d/v}\,e^{4\pi i f d/v}=1 .
\end{equation}
Its magnitude fixes the leakage rate:
\begin{equation}
\Gamma=\frac{v}{2d}\,\ln\frac{1}{|r|}. \label{eq:gamma}
\end{equation}
Its phase fixes the frequency. If $Z_s<Z_f$, then $r>0$ and $4\pi fd/v$ is a multiple of $2\pi$:
\begin{equation}
f_m=\frac{m\,v}{2d},\qquad m=1,2,\ldots\qquad (Z_s<Z_f). \label{eq:half}
\end{equation}
If $Z_s>Z_f$, then $r<0$ and $4\pi fd/v$ is an odd multiple of $\pi$:
\begin{equation}
f_m=\frac{(2m-1)\,v}{4d},\qquad m=1,2,\ldots\qquad (Z_s>Z_f). \label{eq:quarter}
\end{equation}
For $r>0$ there is also a root with $f=0$. It decays at the rate $\Gamma$ without oscillating, so it is not counted as ringing. All modes share the same $\Gamma$, since equation (\ref{eq:gamma}) does not contain $m$. The energy, quadratic in amplitude, decays at $2\Gamma$.

\subsection*{Problem 4: From echoes to a spectrum}

A light pulse launches a displacement wave $g(t)$ downward from $z=0$. Find the spectrum of the surface displacement caused by the returning echoes. Where are its peaks if $|\tilde g(\omega)|$ is constant over the band?

\textbf{Solution.} Echo $n$ returns after $n$ round trips with amplitude $r^n$. The free surface adds an equal reflected wave, which doubles the displacement:
\begin{equation}
u_e(t)=2\sum_{n=1}^{\infty}r^n g(t-nT).
\end{equation}
With $\tilde g(\omega)=\int g(t)e^{i\omega t}\,dt$ and real $\omega$, the geometric series gives
\begin{equation}
\tilde u_e=\frac{2r\,e^{i\omega T}}{1-r\,e^{i\omega T}}\,\tilde g,\qquad
|\tilde u_e|^2=\frac{4r^2|\tilde g|^2}{1+r^2-2r\cos\omega T}. \label{eq:spec}
\end{equation}
The denominator is smallest where $r\cos\omega T=|r|$. For positive frequencies this reproduces equations (\ref{eq:half}) and (\ref{eq:quarter}), so under the stated premise leakage does not shift the peaks. For $r>0$ there is a further maximum at zero frequency.

The ratio of the largest to the smallest spectral amplitude is
\begin{equation}
\frac{1+|r|}{1-|r|}=\frac{\max(Z_f,Z_s)}{\min(Z_f,Z_s)}. \label{eq:contrast}
\end{equation}
The spectral contrast thus measures the impedance ratio, while the peak positions measure $v/d$.

\subsection*{Problem 5: Impedances of aluminium and sapphire}

Take an Al film with its $[111]$ axis along $z$ on sapphire with its $c$ axis along $z$. These orientations are assumptions of the model. Find the two moduli and impedances.

\textbf{Solution.} For a plane wave along the unit vector $\mathbf n$, define the matrix $\Gamma_{ik}=\sum_{jl}C_{ijkl}n_jn_l$; its subscripts distinguish it from the decay rate. Its eigenvectors are the polarisations and its eigenvalues are $\rho v^2$. Here $\mathbf n$ is a threefold axis of both crystals. A rotation by one third of a turn leaves the matrix unchanged, so it also leaves the vector $\sum_k\Gamma_{ik}n_k$ unchanged. That vector is therefore parallel to $\mathbf n$, and motion along $z$ is a pure longitudinal wave in both solids.

For cubic Al along $[111]$, $\sum_i n_i^4=1/3$ and $\sum_{i<j}n_i^2n_j^2=1/3$. Hence
\begin{equation}
M_f=\frac{C_{11}+2C_{12}+4C_{44}}{3},\qquad M_s=C_{33}. \label{eq:moduli}
\end{equation}
The compiled Al values (Blaschke, room temperature) are $C_{11}=106.75$~GPa, $C_{12}=60.41$~GPa and $C_{44}=28.34$~GPa. They give $M_f=114$~GPa. The compiled sapphire value is $C_{33}=500.9$~GPa (Oses 2018, temperature not stated).

The film density is an assumed parameter, $\rho_f=2.70$~g/cm$^3$. The sapphire density follows from its hexagonal cell, which holds six Al$_2$O$_3$ units:
\begin{equation}
\rho_s=\frac{6\,(2m_{\mathrm{Al}}+3m_{\mathrm{O}})}{(\sqrt3/2)\,a^2c}.
\end{equation}
With masses of 26.98~amu for Al and 16.00~amu for O, and compiled lattice constants $a=4.7589$~\AA{} and $c=12.991$~\AA{} (Lallet 2009), $\rho_s=3.99$~g/cm$^3$.

The model values are then:

\begin{center}
\begin{tabular}{lcc}
 & Film & Substrate \\
\hline
Velocity (km/s) & 6.49 & 11.2 \\
Impedance (MPa\,s/m) & 17.5 & 44.7 \\
\end{tabular}
\end{center}

Since $Z_s>Z_f$, the film belongs to the quarter-wave family of equation (\ref{eq:quarter}). With these moduli and this substrate density, the same family applies for every film density below $Z_s^2/M_f=17.6$~g/cm$^3$.

\subsection*{Problem 6: The Al film on sapphire}

(a) Find the two lowest resonances and the decay rate for $d=100$~nm. (b) Another film with the same modulus and density has its lowest resonance at 20~GHz. How thick is it?

\textbf{Solution.} (a) Equation (\ref{eq:r}) gives $r=-0.437$. The two lowest resonances are
\begin{equation}
f_1=\frac{v}{4d},\qquad f_2=\frac{3v}{4d},
\end{equation}
or 16.2~GHz and 48.7~GHz. Equation (\ref{eq:gamma}) gives $\Gamma=26.9$~ns$^{-1}$, an amplitude lifetime $1/\Gamma$ of 37.2~ps.

By equation (\ref{eq:loss}), each encounter with the interface sends a share 0.809 of the incident energy into the sapphire. One period of the lowest mode lasts $4d/v=2T$, so its amplitude falls by the factor $r^2=0.191$ per period. Equation (\ref{eq:contrast}) predicts a spectral amplitude contrast of 2.55.

(b) Solving the quarter-wave relation for thickness gives
\begin{equation}
d=\frac{v}{4f_1},
\end{equation}
which is 81.1~nm. Assigning the same peak to the half-wave family would give $v/(2f_1)$, twice this thickness. If only the lowest peak is known, the impedance comparison must therefore precede the conversion of frequency to thickness.

The assumed film density also enters the answer. At fixed modulus $v\propto\rho_f^{-1/2}$, so to first order a density lower by a small fraction $\epsilon$ raises the inferred thickness by the fraction $\epsilon/2$.